# Effective interface rate constant of a reactive layer in thermal oxidation: verification in Python

```python
# RESULT UNDER TEST
# An oxidant diffuses (diffusivity D) into a layer 0 < x < w and is consumed
# there at the rate K*C per volume. With no flux through the back face x = w,
# the steady flux entering at x = 0 is k*C(0), where
#     k = sqrt(D*K) * tanh(phi),   phi = w*sqrt(K/D).
# Symbols: C concentration, J flux, k_back rate constant of the back face,
# S solubility of the layer relative to the adjoining inert oxide.
# Units: nm, s, eV, K (temperature), Torr.
# The example has round model parameters in the regime of dry oxidation of
# silicon; all material values are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solveh_banded, eigh_tridiagonal


def k_formula(D, K, w):
    return np.sqrt(D * K) * np.tanh(w * np.sqrt(K / D))


def k_back_formula(D, K, w, k_back):
    Q = np.sqrt(D * K)
    t = np.tanh(w * np.sqrt(K / D))
    return Q * (k_back + Q * t) / (Q + k_back * t)


def integrate_layer(D, K, w, k_back=0.0, drift=0.0, shape=lambda x: 1.0):
    """Integrate the balance equations from the back face to the entrance.

    J = -D C' - drift*C and J' = -K*shape(x)*C.
    Returns C and J at x = w, w/2 and 0.
    """
    def balance(x, y):
        C, J = y
        return [-(J + drift * C) / D, -K * shape(x) * C]
    sol = solve_ivp(balance, (w, 0.0), [1.0, k_back], method="DOP853",
                    t_eval=[w, w / 2, 0.0], rtol=1e-12, atol=[1e-13, 1e-9])
    assert sol.success
    return sol.y


def k_numeric(*args, **kwargs):
    C, J = integrate_layer(*args, **kwargs)
    return J[-1] / C[-1]


def network_flux(resistances, sinks):
    """Steady flux from a reservoir at unit concentration into a node chain."""
    g = 1.0 / np.asarray(resistances, dtype=float)
    diagonal = g + np.append(g[1:], 0.0) + np.asarray(sinks, dtype=float)
    banded = np.zeros((2, len(g)))
    banded[0, 1:] = -g[1:]
    banded[1] = diagonal
    source = np.zeros(len(g))
    source[0] = g[0]
    concentration = solveh_banded(banded, source)
    return g[0] * (1.0 - concentration[0])


# ---- model parameters -------------------------------------------------
T = 1273.0             # K
pressure = 760.0       # Torr
w = 1.0                # nm
D = 8.0e3              # nm^2/s, reactive layer
K = 1.25e4             # 1/s
D_ox = 7.0e5           # nm^2/s, bulk oxide, rough
C_star = 5.0e-5        # molecules/nm^3 at the stated pressure, rough
N_ox = 22.0            # O2 molecules built into 1 nm^3 of oxide, rough
X = 50.0               # nm, inert oxide thickness
E_K, E_D = 2.0, 1.2    # eV
k_B = const.k / const.e  # eV/K

phi = w * np.sqrt(K / D)
Q = np.sqrt(D * K)
k = k_formula(D, K, w)

# ---- main result, profile and consumption for several layer regimes ----
for phi_test in (0.1, 0.7, phi, 4.0):
    K_test = D * (phi_test / w) ** 2
    C, J = integrate_layer(D, K_test, w)
    assert np.isclose(J[-1] / C[-1], k_formula(D, K_test, w), rtol=1e-8)
    assert np.isclose(C[0] / C[-1], 1 / np.cosh(phi_test), rtol=1e-8)
    assert np.isclose(C[1] / C[-1],
                      np.cosh(phi_test / 2) / np.cosh(phi_test), rtol=1e-8)
    assert np.isclose(J[1] / J[-1],
                      np.sinh(phi_test / 2) / np.sinh(phi_test), rtol=1e-8)
# Changed width and diffusivity, so that each dependence is exercised
assert np.isclose(k_numeric(3 * D, K, 2.3 * w),
                  k_formula(3 * D, K, 2.3 * w), rtol=1e-8)

# ---- limits: leading corrections from direct integration --------------
phi_thin, phi_thick = 0.05, 4.0
K_thin = D * (phi_thin / w) ** 2
K_thick = D * (phi_thick / w) ** 2
thin_coefficient = (1 - k_numeric(D, K_thin, w) / (K_thin * w)) / phi_thin**2
assert abs(thin_coefficient - 1 / 3) < 1e-3      # next order is phi^2
thick_deficit = 1 - k_numeric(D, K_thick, w) / np.sqrt(D * K_thick)
assert np.isclose(thick_deficit, 2 * np.exp(-2 * phi_thick), rtol=1e-3)

# ---- reactive and perfectly absorbing back faces ----------------------
k_back = 1000.0        # nm/s
k_with_back = k_numeric(D, K, w, k_back=k_back)
assert np.isclose(k_with_back, k_back_formula(D, K, w, k_back), rtol=1e-8)
k_absorbing = k_numeric(D, K, w, k_back=1e10)
assert np.isclose(k_absorbing, Q / np.tanh(phi), rtol=1e-5)  # finite k_back

# ---- inert oxide joined to the layer, with a solubility jump ----------
n = 400
for S in (1.0, 0.5):
    h_ox, h = X / n, w / n
    resistances = np.concatenate((
        [h_ox / (2 * D_ox)], np.full(n - 1, h_ox / D_ox),
        [h_ox / (2 * D_ox) + h / (2 * D * S)], np.full(n - 1, h / (D * S))))
    sinks = np.concatenate((np.zeros(n), np.full(n, K * S * h)))
    assert np.isclose(network_flux(resistances, sinks),
                      1 / (X / D_ox + 1 / (S * k)), rtol=1e-5)  # grid error

flux = C_star / (X / D_ox + 1 / k)
v = flux / N_ox
X_equal = D_ox / k

# ---- slowest relaxation rate by diagonalization -----------------------
h = w / n
diagonal = np.full(n, 2 * D / h**2 + K)
diagonal[0] += D / h**2       # fixed concentration at the entrance
diagonal[-1] -= D / h**2      # no flux at the back face
slowest = eigh_tridiagonal(diagonal, np.full(n - 1, -D / h**2),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
relaxation_rate = K + D * (np.pi / (2 * w)) ** 2
assert np.isclose(slowest, relaxation_rate, rtol=1e-4)  # grid error


# ---- temperature dependence ------------------------------------------
def layer_at(beta):
    shift = beta - 1 / (k_B * T)
    return D * np.exp(-E_D * shift), K * np.exp(-E_K * shift)


def activation_formula(D_value, K_value):
    p = w * np.sqrt(K_value / D_value)
    return (E_K + E_D) / 2 + (E_K - E_D) * p / np.sinh(2 * p)


temperature_rows = []
for T_row in (1173.0, 1273.0, 1373.0):
    beta = 1 / (k_B * T_row)
    D_row, K_row = layer_at(beta)
    step = 0.01  # 1/eV
    slope = -(np.log(k_numeric(*layer_at(beta + step), w))
              - np.log(k_numeric(*layer_at(beta - step), w))) / (2 * step)
    E_row = activation_formula(D_row, K_row)
    assert abs(slope - E_row) < 1e-4  # finite-difference error
    temperature_rows.append((T_row, w * np.sqrt(K_row / D_row),
                             k_formula(D_row, K_row, w), E_row))

# ---- sizes of neglected effects ---------------------------------------
def percent(k_changed):
    return 100 * (k_changed / k - 1)


stress, activation_volume = 0.3, 0.02   # GPa and nm^3, rough
stress_energy = stress * 1e9 * activation_volume * 1e-27 / const.e
slowing = np.exp(-stress_energy / (k_B * T))
k_stress_D = k_numeric(D * slowing, K, w)
k_stress_both = k_numeric(D * slowing, K * slowing, w)

k_graded_back = k_numeric(D, K, w, shape=lambda x: 2 * x / w)
k_graded_front = k_numeric(D, K, w, shape=lambda x: 2 * (1 - x / w))

hop = 0.5  # nm; two hops span the layer
k_sites_inside = network_flux([hop / (2 * D), hop / D], [K * hop, K * hop])
k_sites_on_faces = K * hop / 2 + network_flux(
    [hop / D, hop / D], [K * hop, K * hop / 2])

peclet = v * w / D
drift_change = k_numeric(D, K, w, drift=v) / k_numeric(D, K, w) - 1
assert abs(drift_change) < 5 * peclet

velocity_au = const.value("atomic unit of velocity") * 1e9  # nm/s

# ---- printed numbers --------------------------------------------------
print(f"Temperature: {T:.0f} K")
print(f"Oxidant pressure: {pressure:.0f} Torr")
print(f"Thermal energy: {k_B * T:.4f} eV")
print(f"Layer width w: {w:.2f} nm")
print(f"Layer diffusivity D: {D:.0f} nm^2/s")
print(f"Consumption rate K: {K:.0f} 1/s")
print(f"Decay length sqrt(D/K): {np.sqrt(D / K):.3f} nm")
print(f"phi: {phi:.4f} (no unit)")
print(f"tanh(phi): {np.tanh(phi):.4f} (no unit)")
print(f"Thick-layer value sqrt(DK): {Q:.0f} nm/s")
print(f"Thin-layer value K*w: {K * w:.0f} nm/s")
print(f"k, formula: {k:.1f} nm/s")
print(f"k, direct integration: {k_numeric(D, K, w):.1f} nm/s")
print(f"k, converted: {k / velocity_au:.3e} atomic units")
print(f"C(w)/C(0): {1 / np.cosh(phi):.4f} (no unit)")
print(f"Front-half consumption: "
      f"{100 * (1 - np.sinh(phi / 2) / np.sinh(phi)):.1f} %")
print(f"Thin-limit coefficient: {thin_coefficient:.4f} (no unit)")
print(f"Thick-limit deficit at phi=4: {thick_deficit:.3e} (no unit)")
print(f"k, perfectly absorbing back: {k_absorbing:.0f} nm/s")
print(f"Oxide diffusivity, rough: {D_ox:.1e} nm^2/s")
print(f"Oxidant solubility, rough: {C_star:.1e} 1/nm^3")
print(f"O2 built into oxide, rough: {N_ox:.0f} 1/nm^3")
print(f"Oxide thickness X: {X:.0f} nm")
print(f"Oxide resistance X/D_ox: {X / D_ox:.3e} s/nm")
print(f"Interface resistance 1/k: {1 / k:.3e} s/nm")
print(f"Oxidant flux: {flux:.4f} 1/(nm^2 s)")
print(f"Growth velocity: {v:.5f} nm/s")
print(f"Growth velocity, converted: {60 * v:.3f} nm/min")
print(f"Equal-resistance thickness: {X_equal:.1f} nm")
print(f"Activation energies E_K, E_D: {E_K:.2f}, {E_D:.2f} eV")
for T_row, phi_row, k_row, E_row in temperature_rows:
    print(f"At {T_row:.0f} K: phi={phi_row:.3f}, "
          f"k={k_row:.0f} nm/s, E={E_row:.3f} eV")
print(f"Layer relaxation time: {1e6 / relaxation_rate:.1f} microseconds")
print(f"Oxide diffusion time X^2/D_ox: {1e3 * X**2 / D_ox:.2f} ms")
print(f"Time to grow one layer width: {w / v:.1f} s")
print(f"Stress, rough: {stress:.1f} GPa")
print(f"Activation volume, rough: {activation_volume:.3f} nm^3")
print(f"Stress energy: {stress_energy:.4f} eV")
print(f"Stress slowing factor: {slowing:.3f} (no unit)")
print(f"k change, stress on D: {percent(k_stress_D):+.1f} %")
print(f"k change, stress on D and K: {percent(k_stress_both):+.1f} %")
print(f"k change, K rising to back: {percent(k_graded_back):+.1f} %")
print(f"k change, K falling to back: {percent(k_graded_front):+.1f} %")
print(f"Hop length: {hop:.2f} nm")
print(f"k change, sites inside cells: {percent(k_sites_inside):+.1f} %")
print(f"k change, sites on faces: {percent(k_sites_on_faces):+.1f} %")
print(f"Back-face constant tried: {k_back:.0f} nm/s")
print(f"k change, reactive back: {percent(k_with_back):+.1f} %")
print(f"Drift number v*w/D: {peclet:.2e} (no unit)")
print(f"Relative k change, drift: {drift_change:+.1e} (no unit)")
print(f"Oxidant per layer area, at most: {C_star * w:.1e} 1/nm^2")
print(f"k if layer had D_ox: {k_formula(D_ox, K, w):.0f} nm/s")
print("PASS")
```

It prints:

```
Temperature: 1273 K
Oxidant pressure: 760 Torr
Thermal energy: 0.1097 eV
Layer width w: 1.00 nm
Layer diffusivity D: 8000 nm^2/s
Consumption rate K: 12500 1/s
Decay length sqrt(D/K): 0.800 nm
phi: 1.2500 (no unit)
tanh(phi): 0.8483 (no unit)
Thick-layer value sqrt(DK): 10000 nm/s
Thin-layer value K*w: 12500 nm/s
k, formula: 8482.8 nm/s
k, direct integration: 8482.8 nm/s
k, converted: 3.878e-12 atomic units
C(w)/C(0): 0.5295 (no unit)
Front-half consumption: 58.4 %
Thin-limit coefficient: 0.3330 (no unit)
Thick-limit deficit at phi=4: 6.707e-04 (no unit)
k, perfectly absorbing back: 11789 nm/s
Oxide diffusivity, rough: 7.0e+05 nm^2/s
Oxidant solubility, rough: 5.0e-05 1/nm^3
O2 built into oxide, rough: 22 1/nm^3
Oxide thickness X: 50 nm
Oxide resistance X/D_ox: 7.143e-05 s/nm
Interface resistance 1/k: 1.179e-04 s/nm
Oxidant flux: 0.2641 1/(nm^2 s)
Growth velocity: 0.01201 nm/s
Growth velocity, converted: 0.720 nm/min
Equal-resistance thickness: 82.5 nm
Activation energies E_K, E_D: 2.00, 1.20 eV
At 1173 K: phi=0.916, k=2088 nm/s, E=1.841 eV
At 1273 K: phi=1.250, k=8483 nm/s, E=1.765 eV
At 1373 K: phi=1.630, k=26792 nm/s, E=1.700 eV
Layer relaxation time: 31.0 microseconds
Oxide diffusion time X^2/D_ox: 3.57 ms
Time to grow one layer width: 83.3 s
Stress, rough: 0.3 GPa
Activation volume, rough: 0.020 nm^3
Stress energy: 0.0374 eV
Stress slowing factor: 0.711 (no unit)
k change, stress on D: -10.4 %
k change, stress on D and K: -28.9 %
k change, K rising to back: -17.5 %
k change, K falling to back: +14.2 %
Hop length: 0.50 nm
k change, sites inside cells: -5.2 %
k change, sites on faces: +4.1 %
Back-face constant tried: 1000 nm/s
k change, reactive back: +3.0 %
Drift number v*w/D: 1.50e-06 (no unit)
Relative k change, drift: -5.1e-07 (no unit)
Oxidant per layer area, at most: 5.0e-05 1/nm^2
k if layer had D_ox: 12426 nm/s
PASS
```
